# Do cubic supercell shapes give the same point-charge image correction?: test program

```python
# Result under test: a point charge q repeated on a lattice of cell volume V,
# with neutralizing background and permittivity eps, has energy
#   E = -alpha * k * q^2 / (2 * eps * L),  L = V^(1/3),  k = e^2/(4 pi eps0),
# and alpha for simple-cubic, fcc and bcc cells agrees within two percent.
# psi is the potential of images plus background at a unit charge (k = 1),
# with zero cell average; alpha = -psi * L. Lattice tests use V = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import erf, erfc


def lattice_points(cell, radius):
    """Nonzero lattice vectors (cell vectors are rows) up to a radius."""
    dual = np.linalg.inv(cell).T
    limits = np.floor(radius * np.linalg.norm(dual, axis=1)).astype(int) + 1
    axes = [np.arange(-n, n + 1) for n in limits]
    index = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    points = index @ cell
    length = np.linalg.norm(points, axis=1)
    return points[(length > 1e-10) & (length <= radius)]


def reciprocal_points(cell, radius):
    """Nonzero reciprocal vectors G, including the factor 2 pi."""
    dual = np.linalg.inv(cell).T
    return 2 * np.pi * lattice_points(dual, radius / (2 * np.pi))


def ewald(cell, factor=1.0):
    """Return psi, real-space sum and reciprocal sum."""
    volume = abs(np.linalg.det(cell))
    eta = factor * np.sqrt(np.pi) / volume ** (1 / 3)
    r = np.linalg.norm(lattice_points(cell, 6.5 / eta), axis=1)
    g = np.linalg.norm(reciprocal_points(cell, 13 * eta), axis=1)
    real = np.sum(erfc(eta * r) / r)
    recip = 4 * np.pi / volume * np.sum(np.exp(-g**2 / (4 * eta**2)) / g**2)
    psi = (real + recip - np.pi / (volume * eta**2)
           - 2 * eta / np.sqrt(np.pi))
    return psi, real, recip


def unit_volume(cell):
    cell = np.array(cell, dtype=float)
    return cell / abs(np.linalg.det(cell)) ** (1 / 3)


cells = {
    "sc": unit_volume(np.eye(3)),
    "fcc": unit_volume([[0, 1, 1], [1, 0, 1], [1, 1, 0]]),
    "bcc": unit_volume([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]),
}
alpha, sums, nearest, direct_alpha, ball_alpha = {}, {}, {}, {}, {}
sphere_bound = 1.8 * (4 * np.pi / 3) ** (1 / 3)

for name, cell in cells.items():
    psi, real, recip = ewald(cell)
    alpha[name], sums[name] = -psi, (real, recip)
    assert abs(ewald(cell, 1.3)[0] - psi) < 1e-10

    # Definition: damped sum over image charges minus damped background.
    # The error is a power series in the damping, removed by extrapolation.
    r = np.linalg.norm(lattice_points(cell, 25.0), axis=1)
    damping = np.array([0.05, 0.1, 0.2])
    damped = [np.sum(np.exp(-d * r**2) / r) - 2 * np.pi / d for d in damping]
    direct_alpha[name] = -np.polyfit(damping, damped, 2)[-1]
    assert abs(direct_alpha[name] - alpha[name]) < 5e-5

    # Touching uniform balls give the same constant from a different sum.
    d_min = r.min()
    count = int(np.sum(r < d_min * (1 + 1e-8)))
    nearest[name] = (count, d_min)
    a = d_min / 2
    g = np.linalg.norm(reciprocal_points(cell, 2 * np.pi * 22), axis=1)
    x = g * a
    form = 3 * (np.sin(x) - x * np.cos(x)) / x**3
    ball_energy = 2 * np.pi * np.sum(form**2 / g**2)
    ball_alpha[name] = 2 * (0.6 / a + 0.4 * np.pi * a**2 - ball_energy)
    assert abs(ball_alpha[name] - alpha[name]) < 1e-4  # truncated G sum
    assert alpha[name] < sphere_bound

values = np.array(list(alpha.values()))
spread = values.max() / values.min() - 1
assert spread < 0.02
scaled = np.array([alpha[n] * nearest[n][1] for n in cells])
distance_spread = scaled.max() / scaled.min() - 1
assert distance_spread > 0.02
long_alpha = -ewald(unit_volume(np.diag([1, 1, 2])))[0]
assert abs(long_alpha / alpha["sc"] - 1) > 0.02

# Example inputs: rough, hafnia-like values; lengths in nm, energies in eV.
volume, charge = 1.0, 2
eps_static, eps_frozen = 20.0, 5.0
sigma, gate_distance = 0.1, 1.0
bulk_gpa, relaxation_volume = 200.0, 0.01
temperature = 300.0
eps_tensor = np.array([16.0, 20.0, 24.0])
edge = volume ** (1 / 3)
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0]
prefactor = coulomb * charge**2

# Gaussian charge: periodic energy minus isolated energy, both computed.
s = sigma / edge


def isolated_integrand(r):
    density = np.exp(-r**2 / (2 * s**2)) / (2 * np.pi * s**2) ** 1.5
    return 2 * np.pi * r * density * erf(r / (np.sqrt(2) * s))


isolated = quad(isolated_integrand, 0, 12 * s, epsabs=1e-12)[0]
gaussian_shift = {}
for name, cell in cells.items():
    g2 = np.sum(reciprocal_points(cell, 75.0) ** 2, axis=1)
    periodic = 2 * np.pi * np.sum(np.exp(-s**2 * g2) / g2)
    gaussian_shift[name] = periodic - isolated
    predicted = -alpha[name] / 2 + 2 * np.pi * s**2
    assert abs(gaussian_shift[name] - predicted) < 1e-7

# Anisotropic medium: scaled lattice against a direct sum with G.eps.G.
node, weight = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * np.arange(80) / 80
sin2 = (1 - node**2)[:, None]
w = (eps_tensor[0] * sin2 * np.cos(phi) ** 2
     + eps_tensor[1] * sin2 * np.sin(phi) ** 2
     + eps_tensor[2] * (node**2)[:, None])
angular = np.sum(weight[:, None] * w**-1.5) * 2 * np.pi / 80
width = 0.1 / np.sqrt(20.0)
isolated_aniso = angular * np.sqrt(np.pi) / (2 * width) / (2 * np.pi**2)
aniso = {}
for name, cell in cells.items():
    psi_aniso = (ewald(cell / np.sqrt(eps_tensor))[0]
                 / np.sqrt(np.prod(eps_tensor)))
    geg = reciprocal_points(cell, 80.0) ** 2 @ eps_tensor
    periodic = 4 * np.pi * np.sum(np.exp(-width**2 * geg) / geg)
    from_sum = periodic - isolated_aniso - 4 * np.pi * width**2
    assert abs(from_sum - psi_aniso) < 1e-7
    aniso[name] = -prefactor * psi_aniso / (2 * edge)
aniso_values = np.array(list(aniso.values()))
aniso_spread = aniso_values.max() / aniso_values.min() - 1

# Metal gate: attraction from the charge induced on a grounded plane.
gate_energy = -prefactor / (4 * eps_static * gate_distance)


def induced_potential(r):
    d = gate_distance
    surface_charge = -d / (2 * np.pi * (r**2 + d**2) ** 1.5)
    return 2 * np.pi * r * surface_charge / np.sqrt(r**2 + d**2)


induced = quad(induced_potential, 0, np.inf)[0]
assert abs(prefactor * induced / (2 * eps_static) - gate_energy) < 1e-8

# Fixed cell: energy not released because the cell cannot change volume.
bulk = bulk_gpa * 1e9 * 1e-27 / const.e
elastic = bulk * relaxation_volume**2 / (2 * volume)
release = minimize_scalar(
    lambda x: 0.5 * bulk * volume * x**2 - bulk * relaxation_volume * x)
assert abs(-release.fun - elastic) < 1e-8

correction = {n: alpha[n] * prefactor / (2 * eps_static * edge)
              for n in cells}
frozen = {n: alpha[n] * prefactor / (2 * eps_frozen * edge) for n in cells}
gap = max(correction.values()) - min(correction.values())
frozen_gap = max(frozen.values()) - min(frozen.values())
finite_width = 2 * np.pi * prefactor * sigma**2 / (eps_static * volume)
thermal = const.k * temperature / const.e

print("LATTICE CONSTANTS (dimensionless, lengths in units of L)")
for n in cells:
    print(f"{n}: nearest images {nearest[n][0]}, distance {nearest[n][1]:.5f}")
    print(f"{n}: S_real {sums[n][0]:.6f}, S_recip {sums[n][1]:.6f}")
    print(f"{n}: alpha {alpha[n]:.6f}, damped direct sum "
          f"{direct_alpha[n]:.5f}, ball sum {ball_alpha[n]:.4f}")
print(f"upper bound on alpha, any lattice: {sphere_bound:.6f}")
print(f"spread of alpha at equal volume: {100 * spread:.3f} percent")
print(f"spread at equal image distance: {100 * distance_spread:.2f} percent")
print(f"alpha of tetragonal cell, c/a = 2: {long_alpha:.5f}")
print("EXAMPLE INPUTS (rough hafnia-like values)")
print(f"V = {volume:.2f} nm^3, L = {edge:.3f} nm, q = {charge} e")
print(f"permittivity: static {eps_static:.0f}, frozen ions {eps_frozen:.0f}")
print(f"Coulomb constant k = {coulomb:.6f} eV nm")
print("IMAGE CORRECTIONS")
for n in cells:
    print(f"{n}: static {correction[n]:.5f} eV, frozen {frozen[n]:.5f} eV")
print(f"sc static correction: {correction['sc'] / hartree:.6f} hartree")
print(f"largest lattice difference, static: {1000 * gap:.2f} meV")
print(f"largest lattice difference, frozen: {1000 * frozen_gap:.2f} meV")
print("NEGLECTED EFFECTS")
print(f"charge width {sigma:.2f} nm: energy term {1000*finite_width:.2f} meV")
print("permittivity tensor diagonal:", *[f"{v:.0f}" for v in eps_tensor])
for n in cells:
    print(f"{n}: anisotropic correction {aniso[n]:.5f} eV, change "
          f"{1000 * (aniso[n] - correction[n]):.2f} meV")
print(f"spread with anisotropy: {100 * aniso_spread:.3f} percent")
print(f"bulk modulus {bulk_gpa:.0f} GPa = {bulk:.1f} eV/nm^3")
print(f"relaxation volume {relaxation_volume:.3f} nm^3")
print(f"energy released by freeing cell volume: {1000 * elastic:.1f} meV")
print(f"metal gate at {gate_distance:.1f} nm: {1000 * gate_energy:.1f} meV")
print(f"thermal energy at {temperature:.0f} K: {1000 * thermal:.2f} meV")
print(f"Boltzmann factor of static lattice difference: "
      f"{np.exp(gap / thermal):.3f}")
print("every check passed")
```

Output:

```
LATTICE CONSTANTS (dimensionless, lengths in units of L)
sc: nearest images 6, distance 1.00000
sc: S_real 0.076533, S_recip 0.086169
sc: alpha 2.837297, damped direct sum 2.83729, ball sum 2.8373
fcc: nearest images 12, distance 1.12246
fcc: S_real 0.052650, S_recip 0.059068
fcc: alpha 2.888282, damped direct sum 2.88828, ball sum 2.8883
bcc: nearest images 8, distance 1.09112
bcc: S_real 0.053347, S_recip 0.058191
bcc: alpha 2.888462, damped direct sum 2.88846, ball sum 2.8885
upper bound on alpha, any lattice: 2.901586
spread of alpha at equal volume: 1.803 percent
spread at equal image distance: 14.26 percent
alpha of tetragonal cell, c/a = 2: 2.27522
EXAMPLE INPUTS (rough hafnia-like values)
V = 1.00 nm^3, L = 1.000 nm, q = 2 e
permittivity: static 20, frozen ions 5
Coulomb constant k = 1.439965 eV nm
IMAGE CORRECTIONS
sc: static 0.40856 eV, frozen 1.63424 eV
fcc: static 0.41590 eV, frozen 1.66361 eV
bcc: static 0.41593 eV, frozen 1.66371 eV
sc static correction: 0.015014 hartree
largest lattice difference, static: 7.37 meV
largest lattice difference, frozen: 29.47 meV
NEGLECTED EFFECTS
charge width 0.10 nm: energy term 18.10 meV
permittivity tensor diagonal: 16 20 24
sc: anisotropic correction 0.40977 eV, change 1.21 meV
fcc: anisotropic correction 0.42131 eV, change 5.41 meV
bcc: anisotropic correction 0.42138 eV, change 5.45 meV
spread with anisotropy: 2.834 percent
bulk modulus 200 GPa = 1248.3 eV/nm^3
relaxation volume 0.010 nm^3
energy released by freeing cell volume: 62.4 meV
metal gate at 1.0 nm: -72.0 meV
thermal energy at 300 K: 25.85 meV
Boltzmann factor of static lattice difference: 1.330
every check passed
```
